# Curvature of a released bilayer strip and Stoney's factor of eight

## Question

I am stuck on an exercise about strained epitaxial films. Two layers of equal thickness and equal elastic moduli are grown coherently, then etched free as a narrow strip. The misfit is \(e\) and the total thickness is \(h\). I am to show that the strip bends with curvature \(3e/(2h)\), and that this is eight times below Stoney's prediction.

I took Stoney's formula, put in \(h\) for the substrate thickness and \(h/2\) for the film thickness, and got \(3e/h\). That is off by two, not eight. I also don't see why Poisson's ratio is absent, since the misfit acts in both in-plane directions, or what "narrow" is compared with. Where does the eight come from, and can I trust the result for a strip a few nanometres thick?

## Answer

The factor of eight appears when the *bottom layer*, of thickness \(h/2\), is taken as Stoney's substrate. You used the total thickness instead. I first find the true curvature, then compare the two calculations term by term.

### Setting up the strip

Let \(x\) run along the strip, \(y\) across it and \(z\) upward from the interface. The bottom layer fills \(-h/2<z<0\) and the top layer \(0<z<h/2\). If the layers were separated, the top one would be longer by the fraction \(e\), with \(|e|\ll1\). The interface does not slip, the material stays elastic, and no external force or moment acts after release. I consider a part of the strip away from its ends and from any clamp.

Count the curvature \(\kappa=1/R\) as positive when the top layer is on the outside. A fibre at height \(z\) then lies on an arc of radius \(R+z\), and the interface on one of radius \(R\). Their lengths differ by the fraction \(z/R=\kappa z\), so to first order the axial strain is

\[
\varepsilon(z)=\varepsilon_0+\kappa z .
\]

It is measured from the natural length of the bottom layer. The top layer is stress-free at strain \(e\), so its elastic strain is \(\varepsilon(z)-e\).

Suppose for now that the only stress is axial, with Young's modulus \(E\):

\[
\sigma=E(\varepsilon_0+\kappa z)\ \ (z<0),\qquad
\sigma=E(\varepsilon_0+\kappa z-e)\ \ (z>0).
\]

### Force and moment balance

The force per unit width must vanish. The term in \(\kappa z\) is odd and integrates to zero over the whole thickness, while \(e\) contributes over the top half:

\[
0=\int_{-h/2}^{h/2}\sigma\,dz
=E\left(\varepsilon_0h-\frac{eh}{2}\right)
\quad\Rightarrow\quad \varepsilon_0=\frac e2 .
\]

The moment must vanish too. Now the constant \(\varepsilon_0\) drops out, because \(\int z\,dz=0\) over the full thickness. With \(\int_{-h/2}^{h/2}z^2dz=h^3/12\) and \(\int_0^{h/2}z\,dz=h^2/8\),

\[
0=\int_{-h/2}^{h/2}\sigma z\,dz
=E\left(\frac{\kappa h^3}{12}-\frac{eh^2}{8}\right),
\]

and therefore

\[
\boxed{\kappa=\frac{12}{h^3}\,\frac{eh^2}{8}=\frac{3e}{2h}},
\qquad R=\frac{2h}{3e}.
\]

Bending does not remove all the strain. With \(\kappa h/2=3e/4\), the elastic strains are

- bottom face: \(e/2-3e/4=-e/4\);
- just below the interface: \(+e/2\);
- just above the interface: \(e/2-e=-e/2\);
- top face: \(e/2+3e/4-e=+e/4\).

Each layer changes sign inside itself, and the jump at the interface is still \(e\). A film whose strain stayed at \(-e\), as Stoney assumes, would look quite different.

### Where the eight comes from

Let the film have thickness \(t_f\) and the substrate \(t_s\), with equal moduli. In Stoney's limit, \(t_f\ll t_s\), the film keeps its elastic strain \(-e\). It is compressed with force \(Eet_f\) per unit width, and it pulls on the substrate's upper surface with the same force. The lever arm about the substrate's mid-plane is \(t_s/2\), and the substrate's bending stiffness per unit width is \(Et_s^3/12\). Hence

\[
\kappa_S=\frac{Ee\,t_f\,(t_s/2)}{Et_s^3/12}=\frac{6e\,t_f}{t_s^2}.
\]

In plate form, Stoney's formula has biaxial moduli in place of \(E\). They cancel here because the layers are equal.

Now keep the film's stiffness. Put the origin at the mid-plane of the whole strip, of thickness \(h=t_f+t_s\). The moment balance is as before, except that the film now fills \(h/2-t_f<z<h/2\):

\[
\int_{h/2-t_f}^{h/2}z\,dz
=\frac12\left[\frac{h^2}{4}-\left(\frac h2-t_f\right)^2\right]
=\frac{t_f(h-t_f)}2=\frac{t_ft_s}{2}.
\]

Thus \(\kappa h^3/12=e\,t_ft_s/2\), or

\[
\kappa=\frac{Ee\,t_f\,(t_s/2)}{Eh^3/12}
=\frac{6e\,t_ft_s}{(t_f+t_s)^3}.
\]

The numerators of the two results agree. The force is the same, and so is the lever arm: the film's centre lies \(h/2-t_f/2=t_s/2\) from the mid-plane of the strip. Only the stiffness differs:

\[
\frac{\kappa}{\kappa_S}=\left(\frac{t_s}{t_s+t_f}\right)^3 .
\]

For \(t_f=t_s=h/2\) this is \(1/8\), with \(\kappa_S=12e/h\). Stoney's formula leaves out the film's share of the bending stiffness, and doubling the thickness multiplies that stiffness by \(2^3\).

Your choice \(t_s\to h\) puts the full stiffness into the denominator but also doubles the lever arm, from \(h/4\) to \(h/2\). That is why you were left with a factor of two.

Two limits follow. For a thin film, \(\kappa_S/\kappa\approx1+3t_f/t_s\), so Stoney's formula is 1 % too high already at \(t_f/t_s\approx1/300\). And if the *total* thickness is held fixed, \(t_ft_s=t_f(h-t_f)\) is largest at \(t_f=h/2\): equal layers then give the tightest bend.

### Why Poisson's ratio drops out

The assumption of purely axial stress can be lifted. Far from the ends, the stresses do not depend on \(x\), and \(\varepsilon_{xx}=\varepsilon_0+\kappa z\) still holds. Let the misfit be \(e\) in all directions. Hooke's law for the axial strain reads

\[
E(\varepsilon_0+\kappa z-e_{xx})
=\sigma_{xx}-\nu(\sigma_{yy}+\sigma_{zz}),
\]

where \(e_{xx}\) is \(e\) in the top layer and zero below. Multiply by \(z\) and integrate over the cross-section. The term with \(\sigma_{xx}\) vanishes because there is no bending moment.

The transverse term vanishes as well. The stresses \(\sigma_{yy}\), \(\sigma_{zz}\) and \(\sigma_{yz}\) are in equilibrium within the cross-section, and its whole boundary is free, so they do no total work on any smooth displacement in the \(y\)–\(z\) plane. Choose

\[
u_y=yz,\qquad u_z=\tfrac12(z^2-y^2).
\]

Its strains are \(\varepsilon_{yy}=z\), \(\varepsilon_{zz}=z\) and \(\gamma_{yz}=y-y=0\), so zero work means

\[
\int z(\sigma_{yy}+\sigma_{zz})\,dA=0 .
\]

What remains is \(\int(\varepsilon_0+\kappa z-e_{xx})\,z\,dA=0\), the same moment equation as before. Multiplying by 1 instead of \(z\), and using \(u_y=y\), \(u_z=z\), gives \(\varepsilon_0=e/2\) in the same way.

So \(\kappa=3e/(2h)\) holds for any \(\nu\) and any ratio \(w/h\) of width to thickness, within linear elasticity. For a cubic crystal with the strip along a cube axis the argument is unchanged, with the compliances \(S_{11}\) and \(S_{12}\) in place of \(1/E\) and \(-\nu/E\). A numerical solution of the full cross-section problem for \(w/h=0.5\), 2.5 and 6, with two isotropic materials and one cubic one, agrees with \(\varepsilon_0=e/2\) and \(\kappa h/e=3/2\) to rounding error. The elastic strains listed above also survive, but the axial stress is no longer simply \(E\) times them.

### What "narrow" is compared with

Linear elasticity misses an effect that matters once the strip is wide enough. Isotropic misfit also tries to curve the strip across its width, with the same curvature \(k_0=3e/(2h)\). A sheet curved in both directions must stretch.

Let \(f(y)\) be the transverse profile, measured toward the concave side and with zero mean. A fibre displaced by \(f\) lies on an arc of a different radius and acquires the strain \(-\kappa f\). With \(D=Eh^3/[12(1-\nu^2)]\), the energy per unit area is, up to a constant,

\[
\frac D2\left[(\kappa-k_0)^2+(f''-k_0)^2
+2\nu(\kappa-k_0)(f''-k_0)\right]+\frac{Eh}{2}\kappa^2f^2 .
\]

A freely curved profile has \(f\sim k_0w^2\). The stretching energy is then of order \(Eh\,\kappa^2k_0^2w^4\), against a bending energy of order \(Eh^3k_0^2\). Their ratio is of order

\[
\left(\frac{\kappa w^2}{h}\right)^2=\left(\frac{w^2}{Rh}\right)^2 .
\]

"Narrow" therefore means \(w\ll\sqrt{Rh}\), not \(w\ll h\).

In the opposite limit stretching forces \(f''\to0\), and the strip rolls as a cylinder. What is left to minimize is \((\kappa-k_0)^2-2\nu k_0(\kappa-k_0)\). Setting its derivative to zero gives

\[
2(\kappa-k_0)-2\nu k_0=0
\quad\Rightarrow\quad
\kappa=(1+\nu)\frac{3e}{2h}.
\]

Here Poisson's ratio does enter. Minimizing the full energy for \(\nu=0.3\) gives \(\kappa/k_0=0.999999\) at \(w^2/(Rh)=0.01\) and 1.281 at \(w^2/(Rh)=1000\), with \(R=1/k_0\). The change between them is not steady: the same energy gives 0.989 at \(w^2/(Rh)=1\), 0.873 at 5 and 1.141 at 20. A strip of intermediate width can thus bend less than a narrow one. These values belong to the lowest minimum. From \(w^2/(Rh)\approx15\) on, the energy has a second, higher minimum in which the strip curls across its width and stays nearly straight along its length, with \(\kappa/k_0\approx0.10\) at 20. The value at 1000 is still 1.5 % below its limit of 1.3. The free edges can explain this: balancing \(D/\ell^4\) against \(Eh\kappa^2\) shows that they can keep some transverse curvature over a distance \(\ell\sim\sqrt{Rh}\), about 3 % of this width. The shortfall should then fall as \(\sqrt{Rh}/w\). The computed values agree: it is 0.040 at \(w^2/(Rh)=234\) and 0.019 at 1000, a ratio of 2.1, as expected from \(\sqrt{1000/234}\approx2.1\).

### Numbers for a nanometre-scale strip

Take round values in the regime of released III–V semiconductor bilayers: two 8 nm layers, \(e=0.01\), \(E=85\) GPa, \(\nu=0.3\), width 40 nm and length 2000 nm. With \(h=16\) nm,

\[
\kappa=\frac{3\times0.01}{2\times16\ \text{nm}}
=9.375\times10^{-4}\ \text{nm}^{-1},
\qquad R=1067\ \text{nm}=1.067\ \mu\text{m}.
\]

The strip turns through \(L\kappa=2000\times9.375\times10^{-4}=1.875\) rad, or 107°. A full turn would need \(2\pi R\approx6700\) nm. Stoney's formula with the 8 nm bottom layer as substrate gives \(12e/h=7.5\times10^{-3}\) nm⁻¹, a radius of only 133 nm. It predicts more than two full turns for a strip that makes less than a third of one.

The elastic strain is \(\mp0.25\) % at the bottom and top faces and \(\pm0.50\) % just below and just above the interface.

### How far to trust them

**Width.** Here \(\sqrt{Rh}=131\) nm and \(w^2/(Rh)=0.094\). The plate energy changes the curvature by only \(-0.01\) %. If the same films are cut into a long strip 2000 nm wide, \(w^2/(Rh)=234\) and the curvature rises by 26 %, provided the strip still rolls along its length.

**Unequal moduli.** Let the top layer have modulus \(nE\), with both thicknesses still \(h/2\). Force and moment balance, with \(z\) again measured from the interface, become

\[
(1+n)\varepsilon_0+(n-1)\frac{\kappa h}{4}=ne,\qquad
(n-1)\varepsilon_0+(1+n)\frac{\kappa h}{3}=ne .
\]

Solve the first for \(\varepsilon_0\), insert it in the second and multiply by \(1+n\):

\[
\kappa h\left[\frac{(1+n)^2}{3}-\frac{(n-1)^2}{4}\right]
=ne\,[(1+n)-(n-1)]=2ne .
\]

Since \((n-1)^2=(1+n)^2-4n\), the bracket equals \([(1+n)^2+12n]/12\). Therefore

\[
\kappa=\frac{24e}{h\,[12+(1+n)^2/n]}
=\frac{3e}{2h}\,\frac{1}{1+(n-1)^2/(16n)} ,
\]

where the last form uses \((1+n)^2/n=4+(n-1)^2/n\). The correction is of second order in \(n-1\). A top layer 10 % softer lowers the curvature by just 0.07 %.

**Finite strain.** The interface is stretched by \(e/2\), so the fibre-length gradient must be divided by \(1+e/2\) to obtain the true curvature. This lowers it by about \(e/2\), or 0.5 %. This holds if the stress-free thicknesses are equal. Layer thickness enters at the same order: held flat on the growth substrate, the top layer is thicker than its natural value by \(2\nu e/(1-\nu)\approx0.86\) %. Since \(\kappa\propto t_ft_s/(t_f+t_s)^3\) changes by minus one half of the relative change of \(t_f\) near \(t_f=t_s\), layers that are equal as grown gain about 0.43 %, and the two corrections nearly cancel.

**Surface stress.** If the tensions of the top and bottom surfaces differ by \(\Delta f\), they exert a moment \(M=\Delta f\,h/2\) per unit width in both directions. The two equal curvatures obey \(M=D(1+\nu)\kappa_f\), so

\[
|\kappa_f|=\frac{12(1-\nu)}{Eh^3}\,\frac{|\Delta f|\,h}{2}
=\frac{6(1-\nu)|\Delta f|}{Eh^2}.
\]

Larger tension on top reduces the bend. The formula counts only the top and bottom faces. If the etched sidewalls of the two layers differ by the same \(\Delta f\), they add a fraction \(h/(2w)\), one fifth for the 40 nm strip. For \(|\Delta f|=0.1\) N/m the effect is 2 % of \(\kappa\); for 1 N/m it is 21 %. At fixed misfit, \(\kappa_f/\kappa\) grows as \(1/h\), so very thin strips are the most exposed. With the same misfit and moduli but a total thickness of only 4 nm, 1 N/m would change the curvature by 82 %. For a strip that thin, \(3e/(2h)\) can be trusted only if the surface stresses are known to nearly balance. The width limit tightens too: at fixed misfit \(\sqrt{Rh}\) is proportional to \(h\), and for 4 nm it is only 33 nm. In the plate model a 40 nm wide strip then bends about 2 % less than \(3e/(2h)\).

**Temperature.** An expansion difference of \(2\times10^{-7}\) K⁻¹ over 500 K changes the misfit by \(10^{-4}\). That is 1 % of \(e\), and hence of \(\kappa\), with a sign set by which layer expands more and by whether the strip is heated or cooled.

**Dislocations before release.** If the bottom layer matches a thick growth substrate, the top layer must stay coherent while it is held flat. The Matthews–Blakeslee estimate balances the misfit force on a threading dislocation against the line tension of the misfit segment it leaves at the interface. For 60° dislocations with Burgers vector \(b\), the critical thickness obeys

\[
t_c=\frac{b(1-\nu/4)}{4\pi e(1+\nu)}
\left[\ln\frac{t_c}{b}+1\right].
\]

I take this as a known estimate and do not derive it here. With \(b=0.4\) nm it gives \(t_c\approx9.4\) nm. The 8 nm layer lies below that, but not by a margin that such a rough criterion can guarantee. Any misfit taken up by dislocations would lower \(e\) and the curvature in proportion.

### Beside real films

InGaAs/GaAs bilayers released by etching away an AlAs-rich layer are a real case of this kind. With the longer layer on top, as here, the strip bends down towards the growth substrate, which can get in its way. Growing the longer layer at the bottom makes it curl upward instead; for equal layers this only reverses the sign of the curvature. Layers of several nanometres and misfits near 1 % are reasonable there, and so is a radius of about a micrometre. The 40 nm width is not typical: rolled-up structures are usually micrometres wide or more, and so break the narrow-strip assumption. For the 2000 nm wide strip above, the model radius falls from 1067 nm to \(1067/1.26\approx850\) nm. This assumes \(\nu=0.3\), which suits a GaAs-like film grown on (001) only if the strip runs along a cube axis. Along \(\langle110\rangle\) the in-plane Poisson's ratio is only about 0.02, and the 26 % rise practically disappears. Such a film also bends into a cylinder most easily along a cube axis, so a wide \(\langle110\rangle\) strip may not roll straight along its length. Unequal surface stresses may matter just as much, and their size depends on how the two faces are terminated. For a narrow strip, \(3e/(2h)\) is a sound first design value if the layers are coherent, their moduli are similar, and the surface stresses nearly balance.

The numerical output below lists the main values used here.

## Computed values

```
TESTS, total thickness 1 and misfit 1
curvature from fibre energy: 1.500000
Stoney curvature from loaded substrate: 12.000000
Stoney / true curvature: 8.000000
largest error, full cross-section: 8.8e-14
width factor at w^2/(R h) = 0.01: 0.999999
width factor at w^2/(R h) = 1000: 1.2809
EXAMPLE, inputs
layer thickness: 8.0 nm; total: 16.0 nm
misfit: 1.00 %
Young's modulus: 85 GPa; Poisson ratio: 0.30
width: 40 nm; length: 2000 nm
EXAMPLE, results
curvature: 0.9375 1/um
radius: 1066.7 nm = 1.0667 um
bending angle: 107.4 degrees
length for one full turn: 6702 nm
Stoney curvature: 7.5000 1/um
Stoney radius: 133.3 nm
total axial strain at interface: 0.500 %
elastic strain, bottom face: -0.250 %
elastic strain, just below interface: 0.500 %
elastic strain, just above interface: -0.500 %
elastic strain, top face: 0.250 %
NEGLECTED EFFECTS, change of curvature
width scale sqrt(R h): 130.6 nm
w^2/(R h), example strip: 0.0938
finite width, example strip: -0.0103 %
wide strip, width: 2000 nm; w^2/(R h): 234.4
finite width, wide strip: 25.97 %
finite strain (fibre model): -0.498 %
top modulus 10 % lower: -0.069 %
surface-stress difference 0.1 N/m, size: 2.06 %
surface-stress difference 1.0 N/m, size: 20.59 %
expansion difference: 2.0e-07 1/K
temperature change: 500 K
thermal mismatch, size: 1.00 %
Burgers vector for estimate: 0.40 nm
critical thickness, rough estimate: 9.4 nm
```
